# Why DFT+U has many stationary states: the high-spin d6 shell

## The decision

A DFT+U run on a compound with an open d shell has converged. Is its energy the ground-state energy of the functional, or must the run be repeated from other starting occupation matrices, and from which ones? In the isolated-shell model used here the answer depends on three energies: the interaction $U$, the crystal-field splitting $\Delta$, and any further energy that distinguishes one orbital shape from another. Each is taken in turn below for six d electrons with high spin.

**Conventions.** Energies are in hartree. In a PAW calculation the on-site occupation matrix $n$ comes from projecting the occupied states onto the d partial waves; here these orbitals are taken as normalised, and hybridisation with neighbours is left out. $U$ is the effective parameter, with exchange absorbed. The spin numbers are fixed at five up and one down. Of the 210 ways to place six electrons in ten spin orbitals, 5 satisfy this. The up shell is full, so it adds a constant, which is dropped. The remaining electron sees three $t_{2g}$ levels at $-0.4\Delta$ and two $e_g$ levels at $+0.6\Delta$.

## First contribution: the penalty

Let $n_i$ be the occupations of the spin orbitals and $N=\sum_i n_i$. The pair repulsion is

$$E_{\rm pair}=U\sum_{i<j}n_in_j=\frac U2\Big(N^2-\sum_i n_i^2\Big).$$

The semilocal functional is assumed to contain this interaction already, in the averaged form $\frac U2N(N-1)$. Subtracting that form leaves the correction

$$E_U=\frac U2\Big(N^2-\sum_i n_i^2-N^2+N\Big)=\frac U2\sum_i(n_i-n_i^2).$$

Two charge changes must be distinguished.

- **Adding charge to one orbital.** $E_{\rm pair}$ contains no $n_i^2$ for a single orbital, since $i\neq j$, so its curvature is zero. The correction has straightened the averaged energy, whose curvature was $U$.
- **Transferring charge $x$ from orbital $j$ to orbital $i$.** $N$ is fixed, and what varies is $-\frac U2[(n_i+x)^2+(n_j-x)^2]$. Its second derivative is $-2U$.

So the term that removes curvature against total charge leaves a concave energy for transfer within the shell. For $U=0.15$ the two curvatures are $0$ and $-0.30$.

For the down electron with occupations $p_m$, $\sum_m p_m=1$,

$$E(p)=\sum_m\varepsilon_mp_m+\frac U2\sum_mp_m(1-p_m).$$

Along a straight line $p+td$ with $\sum_m d_m=0$, the second derivative is $-U\sum_m d_m^2<0$. Any fractional pattern lies inside such a line of allowed patterns, so it cannot be a minimum. Minima must be integer patterns.

## Second contribution: the crystal field

Concavity alone does not make every integer pattern a minimum. Start with orbital $i$ full and move $x$ to orbital $j$. Both orbitals contribute $\frac U2x(1-x)$, so

$$E(x)=\varepsilon_i+\delta x+Ux(1-x),\qquad \delta=\varepsilon_j-\varepsilon_i.$$

The initial slope is $U+\delta$. It is positive for every $j$ if $U$ exceeds the largest possible energy gain. An $e_g$ pattern is therefore a minimum in $p$ when $U>\Delta$; a $t_{2g}$ pattern is one for any $U>0$.

For $|\delta|<U$ the top of the path follows from $\delta+U-2Ux=0$, or $x=(U+\delta)/(2U)$. Inserting this gives the barrier

$$B_{i\to j}=x(U+\delta)-Ux^2=\frac{(U+\delta)^2}{4U}.$$

### All stationary patterns

Consider first the form of DFT+U whose penalty uses only the diagonal occupations in the cubic basis. A single orbital with real amplitudes $c_m$ has $p_m=c_m^2$, and its energy is $E(p)$ above. (Complex phases do not enter $E$ and create no new patterns.) With a multiplier $\mu$ for normalisation, stationarity reads

$$2c_m\Big(\varepsilon_m+\frac U2-Up_m-\mu\Big)=0.$$

Each orbital is either empty or belongs to a set $S$ of $k$ orbitals for which the bracket vanishes. Summing the bracket over $S$, with $\bar\varepsilon$ the mean level in $S$, gives $\mu=\bar\varepsilon+U/2-U/k$. Hence

$$p_m=\frac1k+\frac{\varepsilon_m-\bar\varepsilon}{U},\qquad m\in S.$$

The higher level has the larger occupation, the reverse of a thermal distribution, because these points are maxima within their own set.

For the energy, write $V=\sum_{m\in S}(\varepsilon_m-\bar\varepsilon)^2$. Since deviations from the mean sum to zero, $\sum\varepsilon_mp_m=\bar\varepsilon+V/U$ and $\sum p_m^2=1/k+V/U^2$. Therefore

$$E_S=\bar\varepsilon+\frac U2\Big(1-\frac1k\Big)+\frac{V}{2U}.$$

Let $S$ hold $a$ orbitals of $t_{2g}$ and $b$ of $e_g$, so $k=a+b$. The mean lies $b\Delta/k$ above the $t_{2g}$ level, and

$$p_t=\frac1k\Big(1-\frac{b\Delta}{U}\Big),\qquad p_e=\frac1k\Big(1+\frac{a\Delta}{U}\Big).$$

A mixed set exists only if $p_t>0$, that is, $U>b\Delta$. This fixes the count:

- $U>2\Delta$: all $2^5-1=31$ sets exist.
- $\Delta<U<2\Delta$: the $2^3-1=7$ sets combining both $e_g$ orbitals with some $t_{2g}$ are lost, leaving 24.
- $U<\Delta$: the $2\times7$ sets with one $e_g$ orbital and some $t_{2g}$ are lost too, leaving 10. The $e_g$ patterns are no longer minima, and 3 minima remain.

"Weak field" thus means $U>2\Delta$ for the full list, while five minima need only $U>\Delta$.

### Minima and saddles

The second derivative with respect to $c_m$, including the multiplier, is $2(\varepsilon_m+U/2-3Up_m-\mu)$. Inside $S$ the vanishing bracket reduces it to $-4Up_m<0$. Normalisation removes one direction, so $k-1$ descending directions remain. Outside $S$, where $p_m=0$, it is $2(\varepsilon_m-\bar\varepsilon+U/k)$. For an added $t_{2g}$ orbital this equals $2(U-b\Delta)/k$, positive in the weak field; for an added $e_g$ orbital it is positive in any case.

The numbers of patterns with 0, 1, 2, 3 and 4 descending directions are therefore 5, 10, 10, 5 and 1. There is an independent check. Each pattern stands for $2^k$ choices of sign of the $c_m$, and on the sphere of amplitudes in five dimensions the stationary points, counted with alternating sign, must sum to 2. Indeed $10-40+80-80+32=2$.

### Numbers

Take round model parameters $U=0.15$ and $\Delta=0.03$, so that $\Delta/U=0.2$ and the levels are $-0.012$ and $0.018$. For all five orbitals together, $p_t=(1-0.4)/5=0.12$ and $p_e=(1+0.6)/5=0.32$. With $\bar\varepsilon=0$ and $V=3(0.012)^2+2(0.018)^2=0.00108$, the energy is $0.06+0.00108/0.30=0.0636$. The full list is:

| $a,b$ | count | $p_t$ | $p_e$ | $E_S$ |
|---|---|---|---|---|
| 1,0 | 3 | 1 | – | −0.0120 |
| 0,1 | 2 | – | 1 | 0.0180 |
| 2,0 | 3 | 0.500 | – | 0.0255 |
| 1,1 | 6 | 0.400 | 0.600 | 0.0420 |
| 0,2 | 1 | – | 0.500 | 0.0555 |
| 3,0 | 1 | 0.333 | – | 0.0380 |
| 2,1 | 6 | 0.267 | 0.467 | 0.0500 |
| 1,2 | 3 | 0.200 | 0.400 | 0.0600 |
| 3,1 | 2 | 0.200 | 0.400 | 0.0540 |
| 2,2 | 3 | 0.150 | 0.350 | 0.0623 |
| 3,2 | 1 | 0.120 | 0.320 | 0.0636 |

A numerical search from random starting points, made without the formula, found the same patterns, and also the 24 and 10 patterns of the stronger fields.

A run that stops in an $e_g$ pattern lies $\Delta=0.030$ hartree (0.82 eV) above the lowest energy. To leave, it must climb $(0.15-0.03)^2/0.60=0.024$ hartree (0.65 eV); the reverse barrier is $(0.18)^2/0.60=0.054$. Along the direct path between equal levels the barrier is $U/4=0.0375$. That is the lowest barrier between two $t_{2g}$ patterns; the two $e_g$ patterns are also joined through a $t_{2g}$ pattern, over a barrier of only $0.024$. Of 4000 random orbitals followed by steepest descent, about 27 percent (sampling error about 0.7 percentage points) ended in an $e_g$ pattern. For $\Delta\to0$ the five orbitals become equivalent and the share must tend to two fifths.

## Third contribution: orbital rotation

Now take the rotationally invariant penalty $\frac U2{\rm Tr}(n-n^2)$. For one electron in any single orbital, $n=cc^{T}$ satisfies $n^2=n$, so the penalty is zero whatever the orientation. An equal mix of two $t_{2g}$ orbitals costs $U/4=0.0375$ in the diagonal form and nothing here. The invariant penalty favours integer eigenvalues of $n$; it does not favour the cubic orbitals over their mixtures.

Rotate an occupied $e_g$ orbital by $\theta$ towards $t_{2g}$. Only the crystal field responds:

$$E(\theta)-E(0)=-\Delta\sin^2\theta.$$

For $\theta=0.1$ this is $-3.0\times10^{-4}$. Yet the orbital energies look stable. The potential $\partial E/\partial n=h+U(\tfrac12-n)$, with $h$ the crystal field, puts the occupied orbital at $\varepsilon_e-U/2$ and the empty $t_{2g}$ orbitals at $\varepsilon_t+U/2$, a gap of $U-\Delta=0.12$.

The two statements agree once the second-order term is kept. The rotation moves charge $\sin^2\theta$ across the gap, costing $(U-\Delta)\sin^2\theta$. It also changes $n$ by a matrix $\delta n$ with diagonal elements $\mp\sin^2\theta$ and off-diagonal elements $\sin\theta\cos\theta$, so that

$${\rm Tr}\,\delta n^2=2\sin^4\theta+2\sin^2\theta\cos^2\theta=2\sin^2\theta.$$

The quadratic term $-\frac U2{\rm Tr}\,\delta n^2=-U\sin^2\theta$ cancels the $U$ in the gap and leaves $-\Delta\sin^2\theta$.

In the invariant form the $e_g$ pattern is thus uphill for fractional transfer and downhill for rotation: a saddle in the space of occupation matrices. In this isolated shell the true minima are the $t_{2g}$ orbitals and all their mixtures, which are degenerate.

### Why a run can still stop there

Give the $e_g$ orbital a small $t_{2g}$ amplitude $\eta$. The potential then couples the two orbitals by $-U\eta$. To first order the new amplitude is this coupling divided by the occupied level minus the empty level:

$$\eta'=\frac{-U\eta}{-(U-\Delta)}=\frac{U}{U-\Delta}\,\eta.$$

The factor is $0.15/0.12=1.25$ per cycle without mixing. If a fraction $\alpha$ of the new matrix is mixed in, it falls to $1+\alpha\Delta/(U-\Delta)$. The weaker the field, the slower the escape.

Starting from $\eta=10^{-6}$, the first cycle changes $n$ by at most $2.5\times10^{-7}$, so a looser convergence criterion on $n$ alone would accept the saddle at once. The $e_g$ occupation fell below one half after 63 cycles. With $\eta=0$, as when symmetry forbids the admixture, the orbital was still pure $e_g$ after 300 cycles. In the diagonal form the potential has no off-diagonal element, and the tilt disappears in one cycle.

## Fourth contribution: the lattice

A distortion that follows the occupied orbital can turn the saddle into a minimum. As a model, give each cubic orbital one lattice mode, with coordinate $Q_m$ scaled to unit stiffness:

$$E_{\rm lat}=\sum_m\Big(\frac12Q_m^2-\sqrt A\,Q_mp_m\Big).$$

Minimising over $Q_m$ gives $Q_m=\sqrt A\,p_m$ and $E_{\rm lat}=-\frac A2\sum_mp_m^2$. For a single orbital this has the form of the diagonal penalty, apart from a constant, with $A$ in place of $U$. The earlier enumeration and barriers carry over with that replacement. Like the diagonal penalty, this term is tied to the chosen $e_g$ basis and does not have full cubic symmetry: $3x^2-r^2$, a rotated copy of $3z^2-r^2$, has $p=(1/4,3/4)$ on the two $e_g$ orbitals and costs $3A/16$ more ($3U/16$ in the diagonal form). The count of two $e_g$ minima and the barrier between them therefore belong to the model, not to a real cubic site. Under the rotation from $e_g$ to $t_{2g}$, $\sum_m p_m^2=1-2\sin^2\theta\cos^2\theta$, so the energy change is

$$A\sin^2\theta\cos^2\theta-\Delta\sin^2\theta\approx(A-\Delta)\theta^2.$$

The $e_g$ pattern is a true minimum if $A>\Delta$, or equivalently if its relaxation energy $A/2$ exceeds $\Delta/2=0.015$. For $A=0.02$ the lowest curvature, $2(A-\Delta)$, is $-0.02$; for $A=0.04$ it is $+0.02$.

## Weighing the contributions

$U$ sets the gap and pushes the eigenvalues of $n$ to integers. $\Delta$ ranks the patterns and drives the escape from the upper ones. Whether those are minima is decided by the energy tied to orbital shape: $U$ itself in the diagonal form, $A$ in the invariant form.

For the opening decision, this model suggests starting from each of the five integer patterns, and comparing the converged energies. The imposed symmetry must be low enough to allow them: if $n$ is averaged over the full cubic group, a $t_{2g}$ start becomes the pattern with $1/3$ on each $t_{2g}$ orbital ($E=0.0380$), an $e_g$ start becomes the pattern with $1/2$ on each $e_g$ orbital ($E=0.0555$), and the run stays there. With one correlated cubic site per cell, one of the three integer $t_{2g}$ starts stands for all three, since the symmetry operations permute these orbitals. With several sites the relative choice matters: for two sites joined along a cube axis, the nine pairs of $t_{2g}$ starts fall into four inequivalent classes. A mixture such as $(xy+yz+zx)/\sqrt3$ is not a symmetry image of them; it is degenerate with them in the invariant form of the isolated shell, and an energy tied to orbital shape other than the one modelled here may favour it, so it needs a start of its own. Both $e_g$ starts are still needed: no cubic operation turns $3z^2-r^2$ into $x^2-y^2$, and their equivalence above is a property of the model. With the invariant form, each solution should also be restarted with symmetry switched off and a finite tilt, such as 0.1 rad, rather than left to numerical noise. The tilt must reach the lower levels: turning one $e_g$ orbital towards the other leaves $\eta=0$, and the run stays at the $e_g$ energy. The restart needs simple linear mixing or direct minimisation. Pulay or Anderson mixing seeks a self-consistent point whether or not it is stable: in this model it takes the 0.1 rad tilt back to the $e_g$ saddle in about ten cycles, so a return to the old energy under such mixing proves nothing. If the energy falls with the ions held fixed, the run had stopped at a saddle, since the rotation energy is then $(A-\Delta)\sin^2\theta$ and has no barrier. If the ions follow the orbital, the tilt can also pass the barrier of a very shallow minimum. If the ions were relaxed around one pattern, the others need their own relaxation, because the distortion may be what holds the first in place.

The counts belong to the isolated shell. Hybridisation with neighbours makes $n$ fractional, so in a real compound the integer patterns serve as starting points, not as the exact converged solutions. The number of minima and the barriers between them may then differ from the values found here.

## Numbers as computed

```
U = 0.150 hartree = 4.082 eV
D (crystal-field splitting) = 0.030 hartree = 0.816 eV
t2g level = -0.0120 hartree, eg level = 0.0180 hartree
pair-repulsion curvature, charge added to one orbital = 0.000 hartree
pair-repulsion curvature, transfer between two = -0.300 hartree
integer patterns of 6 electrons in 10 spin orbitals = 210
of these with 5 up and 1 down = 5
D/U = 0.2: stationary patterns = 31, minima = 5, alternating sum = 2
D/U = 0.7: stationary patterns = 24, minima = 5, alternating sum = 2
D/U = 1.5: stationary patterns = 10, minima = 3, alternating sum = 2
patterns with 0,1,2,3,4 descending directions = [5, 10, 10, 5, 1]
t2g eg | count | p per t2g | p per eg | energy (hartree) | descending
 1   0  |  3  |  1.0000  |  0.0000  |  -0.01200  |  0
 0   1  |  2  |  0.0000  |  1.0000  |  0.01800  |  0
 2   0  |  3  |  0.5000  |  0.0000  |  0.02550  |  1
 1   1  |  6  |  0.4000  |  0.6000  |  0.04200  |  1
 0   2  |  1  |  0.0000  |  0.5000  |  0.05550  |  1
 3   0  |  1  |  0.3333  |  0.0000  |  0.03800  |  2
 2   1  |  6  |  0.2667  |  0.4667  |  0.05000  |  2
 1   2  |  3  |  0.2000  |  0.4000  |  0.06000  |  2
 3   1  |  2  |  0.2000  |  0.4000  |  0.05400  |  3
 2   2  |  3  |  0.1500  |  0.3500  |  0.06225  |  3
 3   2  |  1  |  0.1200  |  0.3200  |  0.06360  |  4
barrier t2g to t2g = 0.0375 hartree = 1.020 eV
barrier t2g to eg = 0.0540 hartree = 1.469 eV
barrier eg to t2g = 0.0240 hartree = 0.653 eV
barrier eg to eg = 0.0375 hartree = 1.020 eV
penalty of an equal mix of two t2g: diagonal form = 0.0375 hartree, invariant form = 0.0000 hartree
eg pattern: slope for fractional transfer to t2g = 0.1200 hartree per electron
eg pattern: gap between occupied and lowest empty level = 0.1200 hartree
eg pattern, invariant form: energy change for 0.1 rad tilt = -2.990e-04 hartree
random starts for steepest descent = 4000
share ending in an eg pattern, diagonal form = 27.3 percent
share ending in an eg pattern, invariant form = 0.0 percent
initial t2g amplitude in the eg orbital = 1e-06
growth of the admixture per cycle, invariant form = 1.2500
largest change of n in the first cycle = 2.50e-07
cycles until the eg occupation falls below one half = 63
eg occupation after 300 cycles from an exactly symmetric start = 1.0000
A = 0.02 hartree: relaxation energy = 0.010 hartree, lowest Hessian eigenvalue at eg = -0.0200 hartree
A = 0.04 hartree: relaxation energy = 0.020 hartree, lowest Hessian eigenvalue at eg = 0.0200 hartree
```
